**Electron displacement cross section: closed form, limits and a silicon example**

The program tests $\sigma=\pi(Zr_e)^2/(\beta^4\gamma^2)\{\tau-1-\beta^2\ln\tau+\pi Z\alpha\beta[2(\sqrt\tau-1)-\ln\tau]\}$. Here $Z$ is the nuclear charge number, $r_e$ the classical electron radius, $\alpha$ the fine-structure constant, $\beta$ the electron speed over that of light, $\gamma$ the Lorentz factor, and $\tau$ the largest recoil energy divided by the displacement threshold. It asserts agreement with angular quadrature for carbon, silicon and copper; the largest relative difference is $2.9\times10^{-11}$. It also asserts that the even and odd parts of the McKinley-Feshbach law agree with a Dirac partial-wave sum at small $Z\alpha$, and that the recoil law agrees with two-body conservation laws. Further assertions cover the linear onset at threshold and the approach to the high-energy plateau from above. For silicon at 1 MeV with a rough 21 eV threshold, the output gives 35.83 barn, 1.66% below the Mott value for a point nucleus. For gold at 2 MeV the closed form is 58.3% below Mott, which shows the limit of the expansion in $Z\alpha$. The remaining output sizes the effects of threshold choice, secondary displacements, energy loss, thermal motion, nuclear size and recoil kinematics. For screening it gives only the size of the first-order term, which the second-order term nearly cancels, so that figure is not a net reduction of the cross section.

## Numerical verification

```python
# Displacement cross section of a nucleus (charge Z, mass M) hit by an electron.
# Result under test, with the McKinley-Feshbach law as the starting point:
#   sigma = pi (Z r_e)^2/(beta^4 gamma^2) * { tau - 1 - beta^2 ln(tau)
#           + pi a beta [2 (sqrt(tau) - 1) - ln(tau)] }
# E: electron kinetic energy, beta = v/c, gamma = 1 + E/mc^2, a = Z * alpha,
# Ed: displacement threshold, Tm = 2E(E+2mc^2)/(Mc^2): largest recoil energy,
# tau = Tm/Ed, r_e: classical electron radius. Energies in eV, sigma in barn.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import loggamma, eval_legendre

MC2 = sc.m_e * sc.c**2 / sc.e
U_EV = sc.atomic_mass * sc.c**2 / sc.e
ALPHA = sc.fine_structure
R_E = sc.physical_constants["classical electron radius"][0]
BARN = 1e-28


def speed(E):
    gamma = 1 + E / MC2
    return np.sqrt(1 - 1 / gamma**2), gamma


def max_recoil(E, A):
    return 2 * E * (E + 2 * MC2) / (A * U_EV)


def prefactor(E, Z):
    beta, gamma = speed(E)
    return np.pi * (Z * R_E)**2 / (beta**4 * gamma**2) / BARN


def bracket_terms(E, Z, A, Ed):
    beta, _ = speed(E)
    tau = np.maximum(max_recoil(E, A) / Ed, 1.0)
    log = np.log(tau)
    return (tau - 1, -beta**2 * log,
            np.pi * Z * ALPHA * beta * (2 * (np.sqrt(tau) - 1) - log))


def sigma_closed(E, Z, A, Ed):
    return prefactor(E, Z) * sum(bracket_terms(E, Z, A, Ed))


def ratio_mf(s, a, beta):
    """McKinley-Feshbach ratio to the Rutherford law, s = sin(theta/2)."""
    return 1 - beta**2 * s**2 + np.pi * a * beta * s * (1 - s)


def sigma_angular(E, Z, A, Ed):
    """Solid-angle quadrature in SI units, cut where (2 p s)^2/(2M) = Ed."""
    total = E * sc.e + sc.m_e * sc.c**2
    p = np.sqrt(total**2 - (sc.m_e * sc.c**2)**2) / sc.c
    v = p * sc.c**2 / total
    s_cut = np.sqrt(2 * A * sc.atomic_mass * Ed * sc.e) / (2 * p)
    length = Z * sc.e**2 / (4 * np.pi * sc.epsilon_0) / (2 * p * v)

    def integrand(theta):
        s = np.sin(theta / 2)
        return (2 * np.pi * np.sin(theta) * length**2 / s**4
                * ratio_mf(s, Z * ALPHA, v / sc.c))
    return quad(integrand, 2 * np.arcsin(s_cut), np.pi,
                epsabs=0, epsrel=1e-10)[0] / BARN


def recoil_exact(E, A, theta):
    """Recoil energy from exact two-body energy and momentum conservation."""
    M = A * U_EV
    p = np.sqrt(E * (E + 2 * MC2))

    def recoil(p_out):
        P2 = p**2 + p_out**2 - 2 * p * p_out * np.cos(theta)
        return P2 / (np.sqrt(P2 + M**2) + M)

    def balance(p_out):
        return E + MC2 - np.hypot(p_out, MC2) - recoil(p_out)
    return recoil(brentq(balance, 0.5 * p, p))


def ratio_mott(s, a, beta, L=200, reductions=3):
    """Dirac-Coulomb partial-wave cross section over the Rutherford law.
    The slowly convergent Legendre series are multiplied by (1-cos)^n."""
    nu = a / beta
    mass_ratio = np.sqrt(1 - beta**2)

    def s_matrix(kappa):
        k = np.abs(kappa)
        g = np.sqrt(k**2 - a**2)
        return ((kappa - 1j * nu * mass_ratio) / (g - 1j * nu)
                * np.exp(-2j * loggamma(g + 1 + 1j * nu).imag)
                * np.sign(kappa) * np.exp(1j * np.pi * a**2 / (g + k)))
    l = np.arange(L + 1.0)
    up = s_matrix(-(l + 1))
    down = np.concatenate(([0], s_matrix(l[1:])))
    direct = (l + 1) * up + l * down
    flip = up - down
    flip[0] = 0
    for _ in range(reductions):
        n = np.arange(len(direct) - 1.0)
        d_low = np.concatenate(([0], direct[:-2]))
        f_low = np.concatenate(([0], flip[:-2]))
        direct = (direct[:-1] - n / (2 * n - 1) * d_low
                  - (n + 1) / (2 * n + 3) * direct[1:])
        flip = (flip[:-1] - (n - 1) / (2 * n - 1) * f_low
                - (n + 2) / (2 * n + 3) * flip[1:])
        flip[0] = 0
    s = np.atleast_1d(s)
    x = 1 - 2 * s**2
    n = np.arange(len(direct))[:, None]
    P = eval_legendre(n, x[None, :])
    P_low = np.vstack((np.zeros(len(x)), P[:-1]))
    P1 = n * (P_low - x * P) / np.sqrt(1 - x**2)
    scale = (1 - x)**reductions
    f = direct @ P / scale
    g = flip @ P1 / scale
    return (abs(f)**2 + abs(g)**2) * s**4 / nu**2


def sigma_mott(E, Z, A, Ed, L=200):
    tau = max_recoil(E, A) / Ed
    nodes, weights = np.polynomial.legendre.leggauss(40)
    y = 1 + (tau - 1) * (nodes + 1) / 2
    R = ratio_mott(1 / np.sqrt(y), Z * ALPHA, speed(E)[0], L)
    return prefactor(E, Z) * (tau - 1) / 2 * np.dot(weights, R)


# Closed form against angular quadrature, for light and heavy targets
worst = 0.0
for Z, A, Ed in ((6, 12.011, 20.0), (14, 28.085, 21.0), (29, 63.546, 30.0)):
    for E in (0.6e6, 1e6, 3e6):
        direct_value = sigma_angular(E, Z, A, Ed)
        worst = max(worst, abs(sigma_closed(E, Z, A, Ed) / direct_value - 1))
assert worst < 1e-7

# Starting law against the Dirac partial waves: even and odd parts in Z*alpha
s_test = np.array([0.4, 0.6, 0.8, 0.95])
small = 0.01
even_error = odd_error = 0.0
for beta in (0.5, 0.94):
    plus = ratio_mott(s_test, small, beta)
    minus = ratio_mott(s_test, -small, beta)
    even_error = max(even_error, np.max(abs(
        (plus + minus) / 2 - (1 - beta**2 * s_test**2))))
    odd_error = max(odd_error, np.max(abs(
        (plus - minus) / (2 * small) - np.pi * beta * s_test * (1 - s_test))))
# remainders are of second relative order in small = 0.01, times a few
assert even_error < 2e-3 and odd_error < 5e-3

# Worked example: silicon, rough typical inputs
Z, A, Ed, E = 14, 28.085, 21.0, 1.0e6
density, fluence, thickness, temperature = 5.0e22, 1e16, 0.03, 300.0
a = Z * ALPHA
M = A * U_EV
beta, gamma = speed(E)
Tm = max_recoil(E, A)
tau = Tm / Ed
sigma = sigma_closed(E, Z, A, Ed)
terms = bracket_terms(E, Z, A, Ed)

# Recoil law T = Tm sin^2(theta/2) against exact kinematics
for theta in (0.8, 1.6, 2.4, np.pi):
    assert abs(recoil_exact(E, A, theta)
               / (Tm * np.sin(theta / 2)**2) - 1) < 5e-4
kinematic_shift = recoil_exact(E, A, np.pi) / Tm - 1

# Threshold energy and linear onset
E_th = np.sqrt(MC2**2 + M * Ed / 2) - MC2
assert abs(recoil_exact(E_th, A, np.pi) / Ed - 1) < 5e-4
E_near = np.sqrt(MC2**2 + M * Ed * 1.001 / 2) - MC2
b_near, g_near = speed(E_near)
onset = np.pi * (Z * R_E)**2 * 0.001 / (b_near * g_near)**4 / BARN
assert abs(sigma_angular(E_near, Z, A, Ed) / onset - 1) < 5e-3

# High-energy plateau and its approach from above
plateau = 2 * np.pi * (Z * R_E)**2 * MC2**2 / (M * Ed) / BARN
E_huge = 1e12
approach = ((sigma_closed(E_huge, Z, A, Ed) / plateau - 1)
            * np.sqrt(max_recoil(E_huge, A) / Ed))
assert abs(approach / (2 * np.pi * a) - 1) < 1e-3
E_cross = brentq(lambda e: sigma_closed(e, Z, A, Ed) - plateau, 2e6, 1e9)
assert sigma_closed(2 * E_cross, Z, A, Ed) > plateau

# Higher orders in Z*alpha
mott_si = sigma_mott(E, Z, A, Ed)
assert abs(sigma_mott(E, Z, A, Ed, L=300) / mott_si - 1) < 1e-5
dev_si = sigma / mott_si - 1
gold = (79, 196.967, 35.0)
E_gold = 2e6
mf_gold = sigma_closed(E_gold, *gold)
mott_gold = sigma_mott(E_gold, *gold)
dev_gold = mf_gold / mott_gold - 1
assert abs(dev_si) < 0.05 and abs(dev_gold) > 3 * abs(dev_si)

# Secondary displacements: Norgett-Robinson-Torrens count per primary
edges = np.linspace(1, tau, 200001)
y = (edges[1:] + edges[:-1]) / 2
weight = ratio_mf(1 / np.sqrt(y), a, beta)
T = Tm / y
count = np.where(T < 2.5 * Ed, 1.0, 0.4 * T / Ed)
cascade = np.sum(weight * count) / np.sum(weight)

# Energy loss in the wafer: Bethe formula for electrons, straight path
I_mean = 173.0
t = E / MC2
F = (1 - beta**2) * (1 + t**2 / 8 - (2 * t + 1) * np.log(2))
stopping = (2 * np.pi * (R_E * 100)**2 * MC2 * Z * density / beta**2
            * (2 * np.log(E / I_mean) + np.log(1 + t / 2) + F))
loss = stopping * thickness
sigma_exit = sigma_closed(E - loss, Z, A, Ed)

# Thermal motion along the recoil: sqrt(Ed) is shifted by a Gaussian
kT = sc.k * temperature / sc.e
z = np.linspace(-8, 8, 8001)
gauss = np.exp(-z**2 / 2)
gauss /= gauss.sum()
Ed_moving = (np.sqrt(Ed) - z * np.sqrt(kT / 2))**2


def thermal_sigma(energy):
    return np.dot(gauss, sigma_closed(energy, Z, A, Ed_moving))


E_low = 0.23e6
# Screening at the smallest useful momentum transfer; nuclear size at largest
hbar_c = sc.hbar * sc.c / sc.e
a_tf = 0.8853 * sc.physical_constants["Bohr radius"][0] / Z**(1 / 3)
screening = 2 / (np.sqrt(2 * M * Ed) * a_tf / hbar_c)**2
r2_nucleus = 0.6 * (1.2e-15 * A**(1 / 3))**2
size_effect = 2 * M * Tm / hbar_c**2 * r2_nucleus / 3

print(f"Closed form vs angular quadrature, worst rel. error: {worst:.1e}")
print(f"Starting law vs Dirac waves, even part, abs. error: {even_error:.1e}")
print(f"Starting law vs Dirac waves, odd part, abs. error: {odd_error:.1e}")
print(f"Silicon: Z = {Z}, mass = {A} u, Ed = {Ed:.0f} eV (rough)")
print(f"Electron rest energy: {MC2/1e3:.3f} keV")
print(f"Mean atomic rest energy: {M/1e9:.3f} GeV")
print(f"Classical electron radius: {R_E*1e15:.4f} fm")
print(f"Beam energy: {E/1e6:.2f} MeV")
print(f"beta: {beta:.5f}   gamma: {gamma:.5f}")
print(f"Z*alpha: {a:.5f}   pi*Z*alpha*beta: {np.pi*a*beta:.5f}")
print(f"Largest recoil energy Tm: {Tm:.2f} eV")
print(f"tau = Tm/Ed: {tau:.4f}")
print(f"ln(tau): {np.log(tau):.4f}   sqrt(tau): {np.sqrt(tau):.4f}")
print(f"Prefactor: {prefactor(E, Z):.4f} barn")
print(f"Term tau-1: {terms[0]:.4f}")
print(f"Term -beta^2 ln(tau): {terms[1]:.4f}")
print(f"Term of order Z*alpha: {terms[2]:.4f}")
print(f"Sum of terms: {sum(terms):.4f}")
print(f"Displacement cross section: {sigma:.2f} barn")
print(f"The same: {sigma*1e-24:.3e} cm2")
print(f"Threshold beam energy: {E_th/1e3:.1f} keV")
print(f"Onset law / quadrature at tau = 1.001: "
      f"{onset/sigma_angular(E_near, Z, A, Ed):.5f}")
print(f"High-energy plateau: {plateau:.2f} barn")
print(f"Plateau first crossed at: {E_cross/1e6:.2f} MeV")
print(f"Approach coefficient: {approach:.5f}, 2 pi Z alpha: {2*np.pi*a:.5f}")
for energy in (0.3e6, 0.5e6, 1e6, 2e6, 5e6):
    print(f"E = {energy/1e6:.1f} MeV: closed form "
          f"{sigma_closed(energy, Z, A, Ed):.2f} barn, Mott "
          f"{sigma_mott(energy, Z, A, Ed):.2f} barn")
print(f"Atomic density (rough): {density:.1e} cm^-3")
print(f"Fluence: {fluence:.1e} cm^-2 = {fluence*sc.e*1e6:.0f} uC/cm2")
print(f"Primary displacements: {sigma*1e-24*density*fluence:.2e} cm^-3")
print(f"Displacements per electron and cm: {sigma*1e-24*density:.3f} cm^-1")
print(f"Closed form relative to Mott, Si 1 MeV: {100*dev_si:+.2f} %")
print(f"Gold, Ed = {gold[2]:.0f} eV (rough), {E_gold/1e6:.0f} MeV: closed "
      f"{mf_gold:.2f} barn, Mott {mott_gold:.2f} barn")
print(f"Closed form relative to Mott, gold: {100*dev_gold:+.1f} %")
for trial in (15.0, 25.0):
    print(f"Si, 1 MeV, Ed = {trial:.0f} eV: "
          f"{sigma_closed(E, Z, A, trial):.2f} barn")
print(f"Displacements per primary, NRT upper estimate: {cascade:.3f}")
print(f"Mean excitation energy (rough): {I_mean:.0f} eV")
print(f"Energy loss in {thickness*1e4:.0f} um wafer: {loss/1e3:.1f} keV")
print(f"Cross section at exit energy: {sigma_exit:.2f} barn "
      f"({100*(sigma_exit/sigma-1):+.2f} %)")
print(f"Thermal change at {temperature:.0f} K, 1 MeV: "
      f"{100*(thermal_sigma(E)/sigma-1):+.3f} %")
print(f"At {E_low/1e3:.0f} keV: atom at rest "
      f"{sigma_closed(E_low, Z, A, Ed):.3f} barn, at {temperature:.0f} K "
      f"{thermal_sigma(E_low):.3f} barn")
print(f"Screening at T = Ed, size of first-order term: {100*screening:.4f} %")
print(f"Nuclear-size reduction at T = Tm: {100*size_effect:.4f} %")
print(f"Exact-kinematics change of Tm: {100*kinematic_shift:+.4f} %")
print("success")
```

Output:

```
Closed form vs angular quadrature, worst rel. error: 2.9e-11
Starting law vs Dirac waves, even part, abs. error: 1.4e-04
Starting law vs Dirac waves, odd part, abs. error: 3.0e-04
Silicon: Z = 14, mass = 28.085 u, Ed = 21 eV (rough)
Electron rest energy: 510.999 keV
Mean atomic rest energy: 26.161 GeV
Classical electron radius: 2.8179 fm
Beam energy: 1.00 MeV
beta: 0.94108   gamma: 2.95695
Z*alpha: 0.10216   pi*Z*alpha*beta: 0.30204
Largest recoil energy Tm: 154.58 eV
tau = Tm/Ed: 7.3610
ln(tau): 1.9962   sqrt(tau): 2.7131
Prefactor: 7.1298 barn
Term tau-1: 6.3610
Term -beta^2 ln(tau): -1.7679
Term of order Z*alpha: 0.4319
Sum of terms: 5.0250
Displacement cross section: 35.83 barn
The same: 3.583e-23 cm2
Threshold beam energy: 221.0 keV
Onset law / quadrature at tau = 1.001: 0.99936
High-energy plateau: 46.48 barn
Plateau first crossed at: 5.22 MeV
Approach coefficient: 0.64189, 2 pi Z alpha: 0.64191
E = 0.3 MeV: closed form 12.35 barn, Mott 12.62 barn
E = 0.5 MeV: closed form 24.73 barn, Mott 25.28 barn
E = 1.0 MeV: closed form 35.83 barn, Mott 36.43 barn
E = 2.0 MeV: closed form 42.73 barn, Mott 43.18 barn
E = 5.0 MeV: closed form 46.41 barn, Mott 46.61 barn
Atomic density (rough): 5.0e+22 cm^-3
Fluence: 1.0e+16 cm^-2 = 1602 uC/cm2
Primary displacements: 1.79e+16 cm^-3
Displacements per electron and cm: 1.791 cm^-1
Closed form relative to Mott, Si 1 MeV: -1.66 %
Gold, Ed = 35 eV (rough), 2 MeV: closed 33.24 barn, Mott 79.78 barn
Closed form relative to Mott, gold: -58.3 %
Si, 1 MeV, Ed = 15 eV: 56.11 barn
Si, 1 MeV, Ed = 25 eV: 27.93 barn
Displacements per primary, NRT upper estimate: 1.103
Mean excitation energy (rough): 173 eV
Energy loss in 300 um wafer: 107.5 keV
Cross section at exit energy: 34.30 barn (-4.27 %)
Thermal change at 300 K, 1 MeV: +0.277 %
At 230 keV: atom at rest 2.003 barn, at 300 K 2.317 barn
Screening at T = Ed, size of first-order term: 0.0188 %
Nuclear-size reduction at T = Tm: 0.0553 %
Exact-kinematics change of Tm: -0.0116 %
success
```
